**Fock exchange of two-component spinors in PAW: numerical test**

The program tests that PAW exchange needs spin-traced pair densities $n_{nm}=\sum_\sigma\psi_n^{\sigma*}\psi_m^\sigma$, while the one-centre strengths are spin matrices, $D_{il}^{\sigma\sigma'}=-\sum_{jk}\Delta C_{ijkl}\,\rho_{jk}^{\sigma\sigma'}$. Here $\rho_{ij}^{\sigma\sigma'}$ is the occupation-weighted density matrix of the projections, and $\Delta C_{ijkl}$ is the all-electron minus the compensated smooth Coulomb integral in the sphere. For random complex spinors with fractional occupations, it asserts that the energy and an operator matrix element agree with those computed directly from the all-electron spinors; both pairs agree to all eight printed decimals. It also asserts the Hartree and core–valence strengths, the repulsion of an explicit antisymmetrized two-electron state, and the behaviour under a global spin rotation. A smooth orbital outside the span of the partial waves gives an energy error of about 1 mHa in the case tried, so the span condition matters. In the worked example, a tilted s spinor with a $p_{1/2}$ spinor, the exchange energy is −653.09 mHa. Keeping only the diagonal spin blocks makes the one-centre energy depend on the spin frame: 4.194 mHa in one and 6.166 mHa in the other, against 6.126 mHa with the full matrix.

## Numerical check

```python
# Result under test: Fock exchange of two-component spinors in PAW.
#   E_x = -1/2 sum_nm f_n f_m (n_nm|n_mn),  n_nm = sum_s conj(psi_n^s) psi_m^s
#   one-centre strength  D_il^{st} = - sum_jk dC_ijkl rho_jk^{st}   (s,t = spin)
# rho_ij^{st} = sum_n f_n P_ni^s conj(P_nj^t),  P_ni^s = <p_i|smooth psi_n^s>
# dC_ijkl = all-electron minus compensated smooth Coulomb integrals in the sphere.
# Functions are radial arrays times real spherical harmonics; Hartree atomic units.
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from types import SimpleNamespace
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def es(spec, *arrays):
    return np.einsum(spec, *arrays, optimize=True)


# ---------- radial grid with spectral cumulative integration ----------
RC, RMAX, NODES = 1.5, 10.0, 14
x, wx = leggauss(NODES)
leg = legvander(x, NODES)
integrals = np.column_stack([x + 1] + [(leg[:, k + 1] - leg[:, k - 1]) / (2 * k + 1)
                                       for k in range(1, NODES)])
step = integrals @ np.linalg.inv(leg[:, :NODES])
edges = np.concatenate([np.linspace(0, RC, 5), np.linspace(RC, RMAX, 13)[1:]])
N = NODES * (len(edges) - 1)
r, wr, cumul = np.zeros(N), np.zeros(N), np.zeros((N, N))
for p in range(len(edges) - 1):
    h = (edges[p + 1] - edges[p]) / 2
    sl = slice(p * NODES, (p + 1) * NODES)
    r[sl], wr[sl] = edges[p] + h * (x + 1), h * wx
    cumul[sl, :p * NODES] = wr[:p * NODES]
    cumul[sl, sl] = h * step
vol = wr * r**2
inside = r < RC

# ---------- real harmonics up to L=2 and their triple integrals ----------
ct, wt = leggauss(6)
ph = 2 * np.pi * np.arange(10) / 10
cz, pp = [a.ravel() for a in np.meshgrid(ct, ph, indexing="ij")]
wang = np.repeat(wt, 10) * 2 * np.pi / 10
sx, sy = np.sqrt(1 - cz**2) * np.cos(pp), np.sqrt(1 - cz**2) * np.sin(pp)
a1, a2 = np.sqrt(3 / (4 * np.pi)), np.sqrt(15 / (4 * np.pi))
Y = np.array([np.full_like(cz, np.sqrt(1 / (4 * np.pi))), a1 * sx, a1 * sy, a1 * cz,
              a2 * sx * sy, a2 * sy * cz, a2 * cz * sx, a2 / 2 * (sx**2 - sy**2),
              np.sqrt(5 / (16 * np.pi)) * (3 * cz**2 - 1)])
assert np.allclose(es("a,La,Ma->LM", wang, Y, Y), np.eye(9), atol=1e-12)
G = es("a,ma,na,La->mnL", wang, Y[:4], Y[:4], Y)
ELL = np.array([0, 1, 1, 1, 2, 2, 2, 2, 2])

kernels = [4 * np.pi / (2 * l + 1) * (r[:, None]**(-l - 1.0) * cumul * r**(l + 2.0)
           + r[:, None]**float(l) * (wr - cumul) * r**(1.0 - l)) for l in range(3)]
KERNEL = np.array([kernels[l] for l in ELL])


def potential(dens):
    return es("Lab,Lb->La", KERNEL, dens)


def coulomb(da, db):
    return np.sum(da * potential(db) * vol)


def pair(a, b):
    """Spin-traced pair density conj(a).b in harmonic components."""
    return es("smr,snr,mnL->Lr", a.conj(), b, G)


# Coulomb quadrature against the analytic self-repulsion 5*zeta/8 of a 1s density
slater = np.zeros((9, N))
slater[0] = 4 * 2.0**3 * np.exp(-4 * r) / np.sqrt(4 * np.pi)
assert abs(coulomb(slater, slater) - 5 * 2.0 / 8) < 1e-9

# ---------- model dataset: two partial waves for each of s, px, py, pz ----------
x2 = (r / RC)**2
cap = np.where(inside, 1 - x2, 0)**3
LM_L = [0, 1, 1, 1]
PS = np.array([[r**l * np.exp(-0.4 * r**2), r**l * np.exp(-r**2)] for l in LM_L])
AE = PS + np.array([[-3 * r**l * cap * np.exp(-2 * r),
                     2 * r**l * cap * np.exp(-4 * r)] for l in LM_L])
TAIL = np.array([r**l * np.where(inside, 0, x2 - 1)**3 * np.exp(-r**2) for l in LM_L])
B = es("mar,mbr,r->mab", PS, PS, cap * vol)
PROJ = es("mab,mbr->mar", np.linalg.inv(B), PS * cap)
G8 = np.repeat(np.repeat(G, 2, axis=0), 2, axis=1)
ae8, ps8 = AE.reshape(8, N), PS.reshape(8, N)
shape = np.array([r**l * cap / np.sum(vol * r**(2 * l) * cap) for l in ELL])
rpow = np.array([r**l for l in ELL])
ae_prod = es("ia,ja->ija", ae8, ae8)
ps_prod = es("ia,ja->ija", ps8, ps8)
DELTA = G8 * es("ija,La,a->ijL", ae_prod - ps_prod, rpow, vol)


def tensor(dens):
    pot = es("Lab,ijLb->ijLa", KERNEL, dens)
    return es("ijLa,klLa->ijkl", dens * vol, pot)


dens_ae = es("ijL,ija->ijLa", G8, ae_prod * inside)
dens_ps = es("ijL,ija->ijLa", G8, ps_prod * inside) + es("ijL,La->ijLa", DELTA, shape)
DC = tensor(dens_ae) - tensor(dens_ps)


# ---------- spinor orbitals ----------
def project(ps):
    return es("mar,smr,r->sma", PROJ, ps, vol).reshape(2, 8)


def transform(ps):
    return ps + es("sma,mar->smr", project(ps).reshape(2, 4, 2), AE - PS)


def orbital(c, t):
    tail = es("sm,mr->smr", t, TAIL)
    ps = es("sma,mar->smr", c, PS) + tail
    return SimpleNamespace(ae=es("sma,mar->smr", c, AE) + tail, ps=ps, P=project(ps))


def cpair(a, b):
    """Smooth pair density plus compensation charge."""
    return pair(a.ps, b.ps) + es("si,sj,ijL,Lr->Lr", a.P.conj(), b.P, DELTA, shape)


def density_matrix(orbs, f):
    P = np.array([o.P for o in orbs])
    return es("n,nsi,ntj->isjt", np.asarray(f, float), P, P.conj())


def strength(rho):
    return -es("ijkl,jskt->islt", DC, rho)


def onecentre(rho):
    return -0.5 * es("ijkl,ltis,jskt->", DC, rho, rho).real


def k_direct(a, b):
    return coulomb(pair(a.ae, b.ae), pair(b.ae, a.ae)).real


def k_smooth(a, b):
    return coulomb(cpair(a, b), cpair(b, a)).real


def energy(orbs, f, k):
    return -0.5 * sum(fa * fb * k(a, b) for fa, a in zip(f, orbs)
                      for fb, b in zip(f, orbs))


def fock_apply(orbs, f, psi):
    """Complete PAW exchange operator acting on a smooth spinor."""
    local, coef = np.zeros((2, 4, N), complex), np.zeros((2, 8), complex)
    for fm, m in zip(f, orbs):
        v = potential(cpair(m, psi))
        local -= fm * es("mnL,Lr,snr->smr", G, v, m.ps)
        aug = es("ijL,Lr,Lr,r->ij", DELTA, shape, v, vol)
        coef -= fm * es("ij,sj->si", aug, m.P)
    coef += es("islt,tl->si", strength(density_matrix(orbs, f)), psi.P)
    return local + es("sma,mar->smr", coef.reshape(2, 4, 2), PROJ)


# ---------- general test: random spinors, fractional occupations ----------
rng = np.random.default_rng(7)


def random_orbital():
    c = rng.normal(size=(2, 4, 2)) + 1j * rng.normal(size=(2, 4, 2))
    t = rng.normal(size=(2, 4)) + 1j * rng.normal(size=(2, 4))
    o = orbital(c, t)
    n = np.sqrt(es("smr,smr,r->", o.ae.conj(), o.ae, vol).real)
    return orbital(c / n, t / n)


occ, f = [random_orbital() for _ in range(3)], [1.0, 0.7, 0.3]
chi, psi = random_orbital(), random_orbital()
assert np.allclose(transform(psi.ps), psi.ae, atol=1e-9)
rho = density_matrix(occ, f)
e_ref = energy(occ, f, k_direct)
e_paw = energy(occ, f, k_smooth) + onecentre(rho)
assert abs(e_ref - e_paw) < 1e-8

m_ref = -sum(fm * coulomb(pair(chi.ae, m.ae), pair(m.ae, psi.ae)) for fm, m in zip(f, occ))
m_paw = es("smr,smr,r->", chi.ps.conj(), fock_apply(occ, f, psi), vol)
assert abs(m_ref - m_paw) < 1e-8

# Hartree strength: spin-diagonal and driven by the spin trace of rho
h_ref = coulomb(pair(chi.ae, psi.ae), sum(fm * pair(m.ae, m.ae) for fm, m in zip(f, occ)))
DH = es("iljk,ksjs->il", DC, rho)
h_paw = coulomb(cpair(chi, psi), sum(fm * cpair(m, m) for fm, m in zip(f, occ)))
h_paw += es("si,il,sl->", chi.P.conj(), DH, psi.P)
assert abs(h_ref - h_paw) < 1e-8

# closed-shell core confined to the sphere: spin-diagonal exchange strength
core = cap * np.exp(-4 * r)
core /= np.sqrt(np.sum(vol * core**2))
cv_ref = 0.0
for spin in range(2):
    c_sp = np.zeros((2, 4, N))
    c_sp[spin, 0] = core
    cv_ref -= sum(fm * coulomb(pair(m.ae, c_sp), pair(c_sp, m.ae)).real
                  for fm, m in zip(f, occ))
ic = es("iL,ir->iLr", G8[:, 0, :], ae8 * core)
X = es("iLa,Lab,jLb->ij", ic * vol, KERNEL, ic)
cv_paw = -es("ij,jsis->", X, rho).real
assert abs(cv_ref - cv_paw) < 1e-8

# incomplete span: a smooth part inside the sphere that the partial waves miss
bad_ps = occ[0].ps.copy()
bad_ps[0, 0] += 0.3 * cap * np.cos(4 * r)
bad = SimpleNamespace(ps=bad_ps, ae=transform(bad_ps), P=project(bad_ps))
span_error = (energy([bad], [1.0], k_smooth) + onecentre(density_matrix([bad], [1.0]))
              - energy([bad], [1.0], k_direct))
assert abs(span_error) > 1e-6

# ---------- worked example: tilted s spinor and p1/2 spinor ----------
MIX, TAILMIX = np.array([1.0, 0.3]), 0.2


def radial_norm(lm):
    R = MIX @ AE[lm] + TAILMIX * TAIL[lm]
    return np.sqrt(np.sum(vol * R**2))


def example_orbital(ang):
    """ang[spin, lm] are normalized spin-angular coefficients of one l."""
    n = np.array([radial_norm(lm) for lm in range(4)])
    return orbital((ang / n)[:, :, None] * MIX, ang / n * TAILMIX)


def s_spinor(theta):
    ang = np.zeros((2, 4), complex)
    ang[:, 0] = np.cos(theta / 2), np.sin(theta / 2)
    return example_orbital(ang)


ang_p = np.array([[0, 0, 0, 1], [0, 1, 1j, 0]]) / np.sqrt(3)
theta = np.pi / 3
o1, o2 = s_spinor(theta), example_orbital(ang_p)
for o in (o1, o2):
    assert abs(es("smr,smr,r->", o.ae.conj(), o.ae, vol) - 1) < 1e-10
pz_up = np.zeros((2, 4), complex)
pz_up[0, 3] = 1
K_sp = k_direct(s_spinor(0.0), example_orbital(pz_up))
for angle in (0.0, theta, 2.0, np.pi):
    assert abs(k_direct(s_spinor(angle), o2)
               - K_sp * (1 + np.sin(angle / 2)**2) / 3) < 1e-9

# antisymmetrized two-electron state: <1/r12> without using pair densities of spinors
u = np.array([(MIX @ AE[m] + TAILMIX * TAIL[m]) / radial_norm(m) for m in range(4)])
V4 = tensor(es("pqL,pa,qa->pqLa", G, u, u))
c1 = np.zeros((2, 4), complex)
c1[:, 0] = np.cos(theta / 2), np.sin(theta / 2)
amp = (es("sp,tq->sptq", c1, ang_p) - es("sp,tq->sptq", ang_p, c1)) / np.sqrt(2)
w_det = es("sptq,srtv,prqv->", amp.conj(), amp, V4).real
pair_orbs, ones = [o1, o2], [1.0, 1.0]
n_tot = pair(o1.ae, o1.ae) + pair(o2.ae, o2.ae)
E_H = 0.5 * coulomb(n_tot, n_tot).real
E_x = energy(pair_orbs, ones, k_direct)
assert abs(w_det - E_H - E_x) < 1e-9

rho = density_matrix(pair_orbs, ones)
D = strength(rho)
E_sm, E_1c = energy(pair_orbs, ones, k_smooth), onecentre(rho)
assert abs(E_sm + E_1c - E_x) < 1e-8
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
nij = es("isjs->ij", rho)
mij = es("isjt,kts->kij", rho, sig)
E_n = -0.25 * es("ijkl,li,jk->", DC, nij, nij).real
E_m = -0.25 * es("ijkl,ali,ajk->", DC, mij, mij).real
assert abs(E_n + E_m - E_1c) < 1e-10

# global spin rotation that brings the s spin onto the z axis
c, s = np.cos(theta / 2), np.sin(theta / 2)
U = np.array([[c, s], [-s, c]])
rot = []
for o in pair_orbs:
    ps = es("st,tmr->smr", U, o.ps)
    rot.append(SimpleNamespace(ps=ps, ae=es("st,tmr->smr", U, o.ae), P=project(ps)))
rho_r = density_matrix(rot, ones)
assert abs(energy(rot, ones, k_smooth) - E_sm) < 1e-10
assert abs(onecentre(rho_r) - E_1c) < 1e-10
assert np.allclose(strength(rho_r), es("sa,iajb,tb->isjt", U, D, U.conj()), atol=1e-10)
mask = np.eye(2)[None, :, None, :]
diag_a, diag_b = onecentre(rho * mask), onecentre(rho_r * mask)
assert abs(diag_a - diag_b) > 1e-5

# ---------- output ----------
print(f"sphere radius = {RC:.2f} bohr; spin tilt = {np.degrees(theta):.1f} deg")
print(f"random spinors: E_x all-electron = {e_ref:.8f} Ha")
print(f"random spinors: E_x PAW          = {e_paw:.8f} Ha")
print(f"operator element all-electron = {m_ref.real:.8f} {m_ref.imag:+.8f}i Ha")
print(f"operator element PAW          = {m_paw.real:.8f} {m_paw.imag:+.8f}i Ha")
print(f"core-valence exchange: direct = {cv_ref:.8f}, from X_ij = {cv_paw:.8f} Ha")
print(f"energy error for incomplete span = {span_error:.3e} Ha")
print("Example: orbital 1 = tilted s, orbital 2 = p1/2")
print(f"radial norms before scaling: s {radial_norm(0):.6f}, p {radial_norm(1):.6f}")
print(f"P of orbital 1, first s wave: up {o1.P[0, 0].real:.6f}, down {o1.P[1, 0].real:.6f}")
print(f"K_sp (parallel spins, one real p) = {K_sp:.6f} Ha")
for name, a, b in (("K_11", o1, o1), ("K_12", o1, o2), ("K_22", o2, o2)):
    kd, ks = k_direct(a, b), k_smooth(a, b)
    ab = es("si,sj->ij", a.P.conj(), b.P)
    ba = es("si,sj->ij", b.P.conj(), a.P)
    k1 = es("ijkl,ij,kl->", DC, ab, ba).real
    assert abs(ks + k1 - kd) < 1e-8
    print(f"{name}: smooth {ks:.6f} + one-centre {k1:.6f} = {ks + k1:.6f} Ha")
print(f"K_12/K_sp = {k_direct(o1, o2) / K_sp:.6f}")
print(f"E_x smooth part     = {E_sm:.6f} Ha")
print(f"E_x one-centre part = {E_1c:.6f} Ha")
print(f"  charge part {E_n:.6f} Ha, magnetization part {E_m:.6f} Ha")
print(f"E_x total = {E_x:.6f} Ha = {E_x * HARTREE_EV:.4f} eV")
print(f"Hartree energy = {E_H:.6f} Ha")
print(f"<1/r12> of antisymmetrized state = {w_det:.6f} Ha")
DHx = es("iljk,ksjs->il", DC, rho)
for label, i, j in (("s1,s1", 0, 0), ("pz1,px1", 6, 2)):
    for name, M, unit in (("rho", rho, "(dataset units)"), ("D", D, "Ha (dataset norm)")):
        blk = M[i, :, j, :]
        assert np.max(np.abs(blk.imag)) < 1e-10
        q = blk.real + 0.0
        print(f"{name}[{label}] uu {q[0, 0]:.6f} ud {q[0, 1]:.6f} "
              f"du {q[1, 0]:.6f} dd {q[1, 1]:.6f} {unit}")
print(f"Hartree strength [s1,s1], both spins = {DHx[0, 0].real:.6f} Ha (dataset norm)")
print(f"one-centre E_x, full rho, original frame = {E_1c:.6f} Ha")
print(f"one-centre E_x, full rho, rotated frame  = {onecentre(rho_r):.6f} Ha")
print(f"one-centre E_x, only uu and dd, original = {diag_a:.6f} Ha")
print(f"one-centre E_x, only uu and dd, rotated  = {diag_b:.6f} Ha")
print("OK")
```

It prints:

```
sphere radius = 1.50 bohr; spin tilt = 60.0 deg
random spinors: E_x all-electron = -0.61972384 Ha
random spinors: E_x PAW          = -0.61972384 Ha
operator element all-electron = -0.05553465 +0.00560277i Ha
operator element PAW          = -0.05553465 +0.00560277i Ha
core-valence exchange: direct = -0.10675260, from X_ij = -0.10675260 Ha
energy error for incomplete span = 1.067e-03 Ha
Example: orbital 1 = tilted s, orbital 2 = p1/2
radial norms before scaling: s 0.781723, p 1.128306
P of orbital 1, first s wave: up 1.107842, down 0.639613
K_sp (parallel spins, one real p) = 0.129158 Ha
K_11: smooth 0.673408 + one-centre -0.010557 = 0.662851 Ha
K_12: smooth 0.054670 + one-centre -0.000855 = 0.053816 Ha
K_22: smooth 0.535676 + one-centre 0.000015 = 0.535690 Ha
K_12/K_sp = 0.416667
E_x smooth part     = -0.659212 Ha
E_x one-centre part = 0.006126 Ha
  charge part 0.003718 Ha, magnetization part 0.002408 Ha
E_x total = -0.653086 Ha = -17.7714 eV
Hartree energy = 1.183236 Ha
<1/r12> of antisymmetrized state = 0.530150 Ha
rho[s1,s1] uu 1.227314 ud 0.708590 du 0.708590 dd 0.409105 (dataset units)
D[s1,s1] uu 0.002956 ud 0.001550 du 0.001550 dd 0.001437 Ha (dataset norm)
rho[pz1,px1] uu 0.000000 ud 0.261833 du 0.000000 dd 0.000000 (dataset units)
D[pz1,px1] uu -0.000000 ud -0.000059 du 0.000089 dd -0.000000 Ha (dataset norm)
Hartree strength [s1,s1], both spins = -0.003695 Ha (dataset norm)
one-centre E_x, full rho, original frame = 0.006126 Ha
one-centre E_x, full rho, rotated frame  = 0.006126 Ha
one-centre E_x, only uu and dd, original = 0.004194 Ha
one-centre E_x, only uu and dd, rotated  = 0.006166 Ha
OK
```
